**Intervalley selection rules and a fitted mobility exponent in silicon**

The program computes the silicon valley position k0 and the effective masses from a local empirical pseudopotential, and reduces the g (opposite-valley) and f (perpendicular-valley) wavevectors to the first Brillouin zone by exhaustive search. It asserts that rigid-ion matrix elements between valley minima are nonzero just for the modes picked out by a symmetry projection: g-LO, f-LA and f-TO. This holds for two different radial potentials. Phonons come from a Keating model, whose energies for the allowed modes are 63.1, 47.6 and 57.8 meV. Scattering rates are compared with sums over ellipsoidal final states, and the mobility with a three-dimensional quadrature. With Xi the acoustic deformation potential and D a common intervalley coupling, a slope of -2.4 over 200–400 K and 1400 cm²/(V s) at 300 K give Xi = 7.6 eV and D = 5.2 × 10⁸ eV/cm. The local exponent runs from -2.56 at 200 K to -2.16 at 400 K, so the power law is an interpolation. Fits with f phonons alone or g phonons alone reach the same slope, so the slope does not identify the channels.

## Check in Python

```python
"""Intervalley scattering and electron mobility in silicon.

Result under test: at the valley minima only g-LO, f-LA and f-TO phonons
couple, and these channels plus acoustic scattering can be fitted to a
mobility proportional to T^-2.4 between 200 and 400 K.

Symbols: k0 valley position (2 pi/a); Q unreduced and q reduced phonon
wavevector; D intervalley coupling; Xi acoustic deformation potential;
c_el elastic constant; rho density; m_l, m_t, m_d, m_c longitudinal,
transverse, density-of-states and conductivity masses.
Hartree atomic units inside, except wavevectors in 2 pi/a where stated.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.interpolate import PchipInterpolator
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

PC = sc.physical_constants
BOHR = PC["Bohr radius"][0]
HA_EV = PC["Hartree energy in eV"][0]
KB = PC["kelvin-hartree relationship"][0]
MU_CM2 = 1e4 * PC["atomic unit of velocity"][0] / PC["atomic unit of electric field"][0]
PRESSURE = PC["Hartree energy"][0] / BOHR**3
D_EVCM = HA_EV / (BOHR * 100)

# ---------------- inputs ----------------
a_angstrom = 5.43
a = a_angstrom * 1e-10 / BOHR
unit_k = 2 * np.pi / a
mass_u = 28.085
rho = 8 * mass_u * sc.atomic_mass / sc.m_e / a**3
c_gpa = 170.0
c_el = c_gpa * 1e9 / PRESSURE
beta_over_alpha = 0.3
optical_mev = 64.0
target_slope, target_mu = -2.4, 1400.0
form_factor = {3: -0.21 / 2, 8: 0.04 / 2, 11: 0.08 / 2}  # Rydberg to Hartree


# ---------------- electrons: local empirical pseudopotential ----------------
def reciprocal_set(cut):
    rng = range(-7, 8)
    return np.array([g for g in itertools.product(rng, repeat=3)
                     if len({x % 2 for x in g}) == 1 and sum(x * x for x in g) <= cut])


def potential_matrix(gset):
    diff = gset[:, None, :] - gset[None, :, :]
    g2 = (diff**2).sum(-1)
    radial = np.zeros(g2.shape)
    for key, value in form_factor.items():
        radial[g2 == key] = value
    return radial * 0.5 * (1 + np.exp(-0.5j * np.pi * diff.sum(-1)))


def conduction(k, gset, vmat):
    kinetic = 0.5 * unit_k**2 * ((gset + np.asarray(k))**2).sum(1)
    e, c = eigh(vmat + np.diag(kinetic), subset_by_index=[4, 4])
    return e[0], c[:, 0]


def find_minimum(gset, vmat):
    res = minimize_scalar(lambda x: conduction((x, 0, 0), gset, vmat)[0],
                          bounds=(0.6, 0.99), method="bounded",
                          options={"xatol": 1e-6})
    return res.x


G = reciprocal_set(44)
VG = potential_matrix(G)
k0 = find_minimum(G, VG)
G_small = reciprocal_set(27)
k0_small = find_minimum(G_small, potential_matrix(G_small))
assert 0.75 < k0 < 0.98 and abs(k0 - k0_small) < 0.02


def band(x, y):
    return conduction((x, y, 0), G, VG)[0]


h = 0.02
e_min = band(k0, 0)
m_l = (h * unit_k)**2 / (band(k0 + h, 0) + band(k0 - h, 0) - 2 * e_min)
m_t = (h * unit_k)**2 / (band(k0, h) + band(k0, -h) - 2 * e_min)
assert m_l > 0 and m_t > 0
m_d = (m_l * m_t**2)**(1 / 3)
m_c = 3 / (1 / m_l + 2 / m_t)

# ---------------- wavevectors and umklapp ----------------
k_start = np.array([k0, 0, 0])
k_end = {"g": np.array([-k0, 0, 0]), "f": np.array([0, k0, 0])}
Q = {name: k - k_start for name, k in k_end.items()}


def reduce_wavevector(vector):
    lengths = np.linalg.norm(vector - G, axis=1)
    shortest = np.flatnonzero(lengths < lengths.min() + 1e-9)
    return G[shortest[-1]], vector - G[shortest[-1]], len(shortest)


reduced = {name: reduce_wavevector(v) for name, v in Q.items()}
q_len = {name: np.linalg.norm(r[1]) for name, r in reduced.items()}
assert abs(q_len["g"] - 2 * (1 - k0)) < 1e-10 and reduced["g"][2] == 1
assert abs(q_len["f"] - np.sqrt(1 + 2 * (1 - k0)**2)) < 1e-10
assert reduced["f"][2] == 2
assert all(np.any(r[0] != 0) for r in reduced.values())

valleys = [s * np.eye(3)[i] * k0 for i in range(3) for s in (1, -1)]
Z = {"g": sum(np.allclose(v, -k_start) for v in valleys),
     "f": sum(abs(v @ k_start) < 1e-12 for v in valleys)}
assert Z == {"g": 1, "f": 4}

# ---------------- phonons: Keating model, alpha = 1 ----------------
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])


def phonons(vector):
    energy = np.zeros((6, 6), complex)
    for atom in (0, 1):
        bonds = BONDS if atom == 0 else -BONDS
        relative = []
        for b in bonds:
            du = np.zeros((3, 6), complex)
            other = 1 - atom
            du[:, 3 * other:3 * other + 3] = np.eye(3) * np.exp(0.5j * np.pi * (vector @ b))
            du[:, 3 * atom:3 * atom + 3] = -np.eye(3)
            relative.append(du)
        if atom == 0:
            for b, du in zip(bonds, relative):
                row = b @ du
                energy += 0.5 * np.outer(row.conj(), row)
        for i, j in itertools.combinations(range(4), 2):
            row = bonds[i] @ relative[j] + bonds[j] @ relative[i]
            energy += beta_over_alpha / 8 * np.outer(row.conj(), row)
    return np.linalg.eigh(2 * energy)


gamma_values = phonons(np.zeros(3))[0]
assert np.allclose(gamma_values[:3], 0, atol=1e-12)
assert np.allclose(gamma_values[3:], 8 * (1 + beta_over_alpha))


def to_mev(value):
    return optical_mev * np.sqrt(np.maximum(value, 0) / gamma_values[-1])


# ---------------- symmetry projection on exp(iQ.r) ----------------
OPERATIONS = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        OPERATIONS.append(np.diag(signs) @ np.eye(3)[list(perm)])
BOND_SET = {tuple(b) for b in BONDS}


def symmetric_weight(vector, eps):
    images = []
    for op in OPERATIONS:
        if np.allclose(op @ vector, vector):
            keeps_atoms = tuple(np.rint(op @ BONDS[0]).astype(int)) in BOND_SET
            source = eps if keeps_atoms else eps[::-1]
            images.append(source @ op.T)
    return np.linalg.norm(np.mean(images, axis=0))**2


# ---------------- rigid-ion electron-phonon matrix elements ----------------
fermi = 0.5 * (3 * np.pi**2 * 32 / a**3)**(2 / 3)
spline = PchipInterpolator([0, 3, 8, 11, 16],
                           [-2 * fermi / 3, form_factor[3], form_factor[8], form_factor[11], 0])


def radial_fitted(p2):
    return np.where(p2 < 16, spline(np.minimum(p2, 16)), 0)


def radial_gaussian(p2):
    return -0.3 * np.exp(-p2 / 3)


c_start = conduction(k_start, G, VG)[1]
zero_index = np.flatnonzero((G == 0).all(1))[0]
leading = abs(c_start[zero_index])
assert leading > 0.01


def couplings(name, vectors, radial):
    c_final = conduction(k_end[name], G, VG)[1]
    diff = G[:, None, :] - G[None, :, :]
    p = Q[name] + diff
    base = c_final.conj()[:, None] * c_start[None, :] * radial((p**2).sum(-1))
    phase = np.exp(-0.5j * np.pi * diff.sum(-1))
    weights = np.array([np.einsum("ij,ija->a", base * f, p) for f in (1, phase)])
    element = -0.5j * unit_k * (weights.reshape(6) @ vectors)
    return np.sqrt(2) * abs(element)


table = {}
allowed = {}
for name in ("g", "f"):
    values, vectors = phonons(Q[name])
    q_red = reduced[name][1]
    assert np.allclose(values, phonons(q_red)[0], atol=1e-10)
    eps = vectors.T.reshape(6, 2, 3)
    longitudinal = (abs(eps @ (q_red / q_len[name]))**2).sum(1)
    weight = np.array([symmetric_weight(Q[name], e) for e in eps])
    strength = couplings(name, vectors, radial_fitted)
    second = couplings(name, vectors, radial_gaussian)
    assert np.all((weight < 1e-8) | (weight > 1 - 1e-8))
    permitted = weight > 0.5
    for d in (strength, second):
        assert np.all(d[permitted] > 1e-4) and np.all(d[~permitted] < 1e-8)
    table[name] = (to_mev(values), longitudinal, weight, strength)
    allowed[name] = np.flatnonzero(permitted)
    if name == "g":
        # relative phase of the two atoms at the reduced wavevector
        mode = eps[allowed["g"][0]]
        g_vec = reduced["g"][0]
        ratio = mode[1, 0] / mode[0, 0] * np.exp(0.5j * np.pi * g_vec.sum())
        assert abs(ratio + 1) < 1e-8
        s2 = np.sin(np.pi * k0 / 2)**2
        chain = 8 * (1 + beta_over_alpha) * s2 + 4 * beta_over_alpha * np.sin(np.pi * k0)**2
        assert abs(chain - values[allowed["g"][0]]) < 1e-9

assert len(allowed["g"]) == 1 and table["g"][1][allowed["g"][0]] > 1 - 1e-8
long_modes = np.flatnonzero(table["g"][1] > 0.5)
assert len(long_modes) == 2 and allowed["g"][0] == long_modes[-1]
assert list(allowed["f"]) == [2, 5]
assert table["f"][1][2] > 0.5 > table["f"][1][5]

w_g = table["g"][0][allowed["g"][0]]
w_la, w_to = table["f"][0][allowed["f"]]
HA_MEV = HA_EV * 1e3
g_channel = [(Z["g"], w_g / HA_MEV)]
f_channels = [(Z["f"], w_la / HA_MEV), (Z["f"], w_to / HA_MEV)]
all_channels = g_channel + f_channels


# ---------------- scattering rates and mobility ----------------
def occupation(omega, kt):
    return 1 / np.expm1(omega / kt)


def total_rate(e, kt, xi2, d2, channels):
    rate = np.sqrt(2) * m_d**1.5 * xi2 * kt * np.sqrt(e) / (np.pi * c_el)
    for z, om in channels:
        n = occupation(om, kt)
        roots = n * np.sqrt(e + om) + (n + 1) * np.sqrt(np.maximum(e - om, 0))
        rate = rate + z * d2 * m_d**1.5 / (np.sqrt(2) * np.pi * rho * om) * roots
    return rate


nodes, node_weights = np.polynomial.legendre.leggauss(60)
nodes, node_weights = (nodes + 1) / 2, node_weights / 2


def mobility(temp, xi2, d2, channels):
    kt = KB * temp
    edges = [0.0] + sorted(om / kt for _, om in channels)
    edges.append(edges[-1] + 40)
    total = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        x = lo + (hi - lo) * nodes**2
        jac = 2 * (hi - lo) * nodes * node_weights
        total += np.sum(jac * x**1.5 * np.exp(-x) / total_rate(x * kt, kt, xi2, d2, channels))
    return 4 / (3 * np.sqrt(np.pi) * m_c) * total * MU_CM2


temps = np.linspace(200, 400, 21)
kt300 = KB * 300
ratio_unit = 2 * rho * (optical_mev / HA_MEV) * kt300 / c_el


def slope(xi2, d2, channels):
    mu = [mobility(t, xi2, d2, channels) for t in temps]
    return np.polyfit(np.log(temps), np.log(mu), 1)[0]


def fit(channels):
    root = brentq(lambda y: slope(1.0, np.exp(y) * ratio_unit, channels) - target_slope,
                  np.log(1e-4), np.log(1e4), xtol=1e-10)
    relative = np.exp(root) * ratio_unit
    xi2 = mobility(300, 1.0, relative, channels) / target_mu
    return xi2, relative * xi2


def exponent(temp, xi2, d2, channels):
    up, down = (mobility(temp * f, xi2, d2, channels) for f in (1.01, 0.99))
    return np.log(up / down) / np.log(1.01 / 0.99)


xi2, d2 = fit(all_channels)
assert abs(slope(xi2, d2, all_channels) - target_slope) < 1e-6
assert abs(mobility(300, xi2, d2, all_channels) / target_mu - 1) < 1e-8


# ---------------- independent checks of rates and mobility ----------------
def ellipsoid_grid(e_max, n):
    masses = np.array([m_l, m_t, m_t])
    k_max = np.sqrt(2 * masses * e_max)
    axes = [(np.arange(n) + 0.5) * km / n for km in k_max]
    grid = np.meshgrid(*axes, indexing="ij", sparse=True)
    energy = sum(k**2 / (2 * m) for k, m in zip(grid, masses))
    return grid, masses, energy, np.prod(k_max / n)


def density_by_sum(e_final):
    _, _, energy, cell = ellipsoid_grid(1.4 * e_final, 100)
    width = 0.05 * e_final  # broadening error is about 3e-4
    delta = np.exp(-0.5 * ((energy - e_final) / width)**2) / (width * np.sqrt(2 * np.pi))
    return 8 * delta.sum() * cell / (2 * np.pi)**3


e_test = 0.08 / HA_EV
om = g_channel[0][1]
n_ph = occupation(om, kt300)
golden = 2 * np.pi * d2 / (2 * rho * om) * (
    n_ph * density_by_sum(e_test + om) + (n_ph + 1) * density_by_sum(e_test - om))
err_inter = abs(golden / total_rate(e_test, kt300, 0, d2, g_channel) - 1)
golden_ac = 2 * np.pi * xi2 * kt300 / c_el * density_by_sum(e_test)
err_ac = abs(golden_ac / total_rate(e_test, kt300, xi2, 0, []) - 1)
assert err_inter < 2e-3 and err_ac < 2e-3

grid, masses, energy, _ = ellipsoid_grid(16 * kt300, 100)
boltz = np.exp(-energy / kt300)
tau = 1 / total_rate(energy, kt300, xi2, d2, all_channels)
v2 = sum((k / m)**2 for k, m in zip(grid, masses)) / 3
mu_3d = np.sum(v2 * tau * boltz) / np.sum(boltz) / kt300 * MU_CM2
err_mu = abs(mu_3d / target_mu - 1)
assert err_mu < 5e-3  # midpoint grid with emission-threshold kinks

mu_ac = mobility(300, xi2, 0, [])
closed = 2 * np.sqrt(2 * np.pi) * c_el / (3 * m_d**1.5 * m_c * xi2 * kt300**1.5) * MU_CM2
assert abs(mu_ac / closed - 1) < 1e-8
mu_iv = mobility(300, 0, d2, all_channels)
matthiessen = 1 / (1 / mu_ac + 1 / mu_iv)
assert matthiessen > target_mu
assert abs(exponent(30, xi2, d2, all_channels) + 1.5) < 0.01
assert exponent(300, 0, d2, all_channels) < target_slope

mu_range = np.array([mobility(t, xi2, d2, all_channels) for t in temps])
line = np.polyval(np.polyfit(np.log(temps), np.log(mu_range), 1), np.log(temps))
deviation = np.max(abs(mu_range / np.exp(line) - 1))
alternatives = {"f only": fit(f_channels), "g only": fit(g_channel)}
for label, channels in (("f only", f_channels), ("g only", g_channel)):
    assert abs(slope(*alternatives[label], channels) - target_slope) < 1e-6

# ---------------- output ----------------
print(f"Inputs: a = {a_angstrom} angstrom, atomic mass = {mass_u} u, c = {c_gpa:.0f} GPa")
print(f"Inputs: beta/alpha = {beta_over_alpha}, optical energy at Gamma = {optical_mev:.0f} meV")
print(f"Inputs: target slope = {target_slope}, target mobility(300 K) = {target_mu:.0f} cm^2/(V s)")
print(f"In atomic units: a = {a:.4f} bohr, rho = {rho:.3f} m_e/bohr^3, c = {c_el:.5e} Ha/bohr^3")
print(f"Valley position k0 = {k0:.4f} (2pi/a); smaller basis: {k0_small:.4f}")
print(f"Leading plane-wave coefficient of valley state = {leading:.4f}")
print(f"Masses (m_e): m_l = {m_l:.4f}, m_t = {m_t:.4f}, m_d = {m_d:.4f}, m_c = {m_c:.4f}")
for name in ("g", "f"):
    gv, qv, count = reduced[name]
    print(f"{name}: Q = {np.round(Q[name], 4)}, G = {gv}, q = {np.round(qv, 4)} (2pi/a)")
    print(f"{name}: |Q| = {np.linalg.norm(Q[name]):.4f}, |q| = {q_len[name]:.4f} (2pi/a), "
          f"equivalent shortest q = {count}, final valleys = {Z[name]}")
angle = np.degrees(np.arccos(abs(reduced["f"][1][2]) / q_len["f"]))
print(f"Angle of reduced f wavevector to cube axis = {angle:.2f} degrees")
print("Modes: energy (meV), longitudinal weight, symmetric weight, rigid-ion D (Ha/bohr)")
for name in ("g", "f"):
    for i, row in enumerate(zip(*table[name])):
        print(f"  {name} mode {i + 1}: {row[0]:6.2f}  {row[1]:.3f}  {row[2]:.3f}  {row[3]:.2e}")
print(f"Allowed energies: g-LO {w_g:.2f}, f-LA {w_la:.2f}, f-TO {w_to:.2f} meV")
print("Phonon occupations at 300 K (g-LO, f-LA, f-TO): "
      + ", ".join(f"{occupation(o, kt300):.4f}" for _, o in all_channels))
print(f"Fit: Xi = {np.sqrt(xi2):.4f} Ha = {np.sqrt(xi2) * HA_EV:.2f} eV")
print(f"Fit: D = {np.sqrt(d2):.4f} Ha/bohr = {np.sqrt(d2) * D_EVCM:.3e} eV/cm")
print(f"300 K mobility, acoustic only = {mu_ac:.0f} cm^2/(V s)")
print(f"300 K mobility, intervalley only = {mu_iv:.0f} cm^2/(V s)")
print(f"300 K mobility, Matthiessen estimate = {matthiessen:.0f} cm^2/(V s)")
print(f"300 K exponent, intervalley only = {exponent(300, 0, d2, all_channels):.3f}")
for t in (30, 100, 200, 300, 400):
    print(f"T = {t} K: mobility = {mobility(t, xi2, d2, all_channels):.4g} cm^2/(V s), "
          f"local exponent = {exponent(t, xi2, d2, all_channels):.3f}")
print(f"Largest deviation from fitted power law, 200-400 K = {100 * deviation:.2f} percent")
for label, (x2, dd2) in alternatives.items():
    print(f"Same slope and mobility, {label}: Xi = {np.sqrt(x2) * HA_EV:.2f} eV, "
          f"D = {np.sqrt(dd2) * D_EVCM:.3e} eV/cm")
print(f"Relative errors: intervalley rate {err_inter:.1e}, acoustic rate {err_ac:.1e}, "
      f"3D mobility {err_mu:.1e}")
print("all assertions hold")
```

Output:

```
Inputs: a = 5.43 angstrom, atomic mass = 28.085 u, c = 170 GPa
Inputs: beta/alpha = 0.3, optical energy at Gamma = 64 meV
Inputs: target slope = -2.4, target mobility(300 K) = 1400 cm^2/(V s)
In atomic units: a = 10.2612 bohr, rho = 379.078 m_e/bohr^3, c = 5.77818e-03 Ha/bohr^3
Valley position k0 = 0.8537 (2pi/a); smaller basis: 0.8537
Leading plane-wave coefficient of valley state = 0.3685
Masses (m_e): m_l = 0.8733, m_t = 0.1847, m_d = 0.3100, m_c = 0.2506
g: Q = [-1.7073  0.      0.    ], G = [-2  0  0], q = [0.2927 0.     0.    ] (2pi/a)
g: |Q| = 1.7073, |q| = 0.2927 (2pi/a), equivalent shortest q = 1, final valleys = 1
f: Q = [-0.8537  0.8537  0.    ], G = [-1  1  1], q = [ 0.1463 -0.1463 -1.    ] (2pi/a)
f: |Q| = 1.2073, |q| = 1.0212 (2pi/a), equivalent shortest q = 2, final valleys = 4
Angle of reduced f wavevector to cube axis = 11.69 degrees
Modes: energy (meV), longitudinal weight, symmetric weight, rigid-ion D (Ha/bohr)
  g mode 1:  12.19  0.000  0.000  1.65e-16
  g mode 2:  12.19  0.000  0.000  8.26e-17
  g mode 3:  17.48  1.000  0.000  5.51e-15
  g mode 4:  62.83  0.000  0.000  4.07e-16
  g mode 5:  62.83  0.000  0.000  1.49e-16
  g mode 6:  63.06  1.000  1.000  9.38e-02
  f mode 1:  29.94  0.000  0.000  1.06e-16
  f mode 2:  33.49  0.065  0.000  3.46e-16
  f mode 3:  47.64  0.694  1.000  3.82e-02
  f mode 4:  48.99  0.935  0.000  3.17e-15
  f mode 5:  56.57  0.000  0.000  1.71e-15
  f mode 6:  57.82  0.306  1.000  7.93e-02
Allowed energies: g-LO 63.06, f-LA 47.64, f-TO 57.82 meV
Phonon occupations at 300 K (g-LO, f-LA, f-TO): 0.0956, 0.1882, 0.1196
Fit: Xi = 0.2795 Ha = 7.61 eV
Fit: D = 0.1021 Ha/bohr = 5.248e+08 eV/cm
300 K mobility, acoustic only = 4152 cm^2/(V s)
300 K mobility, intervalley only = 2296 cm^2/(V s)
300 K mobility, Matthiessen estimate = 1478 cm^2/(V s)
300 K exponent, intervalley only = -2.961
T = 30 K: mobility = 1.313e+05 cm^2/(V s), local exponent = -1.500
T = 100 K: mobility = 1.945e+04 cm^2/(V s), local exponent = -1.946
T = 200 K: mobility = 3845 cm^2/(V s), local exponent = -2.556
T = 300 K: mobility = 1400 cm^2/(V s), local exponent = -2.380
T = 400 K: mobility = 728.2 cm^2/(V s), local exponent = -2.162
Largest deviation from fitted power law, 200-400 K = 2.36 percent
Same slope and mobility, f only: Xi = 7.51 eV, D = 5.451e+08 eV/cm
Same slope and mobility, g only: Xi = 8.90 eV, D = 1.943e+09 eV/cm
Relative errors: intervalley rate 3.1e-04, acoustic rate 3.1e-04, 3D mobility 2.3e-05
all assertions hold
```
